# Hebb–Wagner polarisation of an oxide-ion conductor

**Cell.** Air, Pt | yttria-stabilised zirconia (YSZ) | sealed Pt. The electrolyte is a slab from $x=0$ (air contact) to $x=L$ (sealed contact), at uniform temperature $T$. Both leads are Pt.

**Signs.**
- $E$ is the potential of the sealed Pt minus that of the air Pt.
- $i$ is the current density through the electrolyte from the sealed contact to the air contact, that is, along $-x$.
- $u=FE/RT$.

**Premises.**
- Oxygen moves through the slab as $\mathrm{O^{2-}}$ alone, and the cations do not move.
- Each carrier is driven by the gradient of its own electrochemical potential.
- The air contact is reversible: the oxide there is in equilibrium with air at oxygen pressure $P_0$.
- The sealed contact passes electrons but no oxygen.
- Electrons are in equilibrium across each Pt/oxide contact.
- The dopant fixes the concentration of oxygen vacancies, which is the same at all $x$.
- Electrons and holes are dilute, with constant mobilities.

All potentials $\mu$ and $\eta$ below are molar.

## Problem 1. The ionic current

Show that the ionic current vanishes in the steady state, and find what this says about the oxide ions.

**Solution.** Let $J_\mathrm{O}$ be the flux of $\mathrm{O^{2-}}$ along $+x$. In the steady state the oxygen content of every slice is constant, so

$$\frac{dJ_\mathrm{O}}{dx}=0 .$$

The sealed contact passes no oxygen, so $J_\mathrm{O}(L)=0$. Hence $J_\mathrm{O}=0$ at every $x$.

The ion carries charge $-2F$ per mole, and its flux law is

$$J_\mathrm{O}=-\frac{\sigma_\mathrm{ion}}{4F^2}\frac{d\eta_\mathrm{O}}{dx}.$$

Since $\sigma_\mathrm{ion}>0$, zero flux requires

$$\frac{d\eta_\mathrm{O}}{dx}=0 .$$

The electrochemical potential of the oxide ions is uniform. The whole steady current is electronic.

## Problem 2. From voltage to oxygen pressure

Find the oxygen pressure $P(L)$ in equilibrium with the oxide at the sealed contact.

**Solution.** Measure the electrochemical potential of the electrons as a voltage relative to the air contact:

$$\psi(x)=-\frac{\eta_e(x)-\eta_e(0)}{F}.$$

Electrons are in equilibrium across both contacts, and both leads are the same metal at the same temperature. Therefore $\psi(0)=0$ and $\psi(L)=E$.

In each slice the reaction $\tfrac12\mathrm{O_2}+2e^-\rightleftharpoons\mathrm{O^{2-}}$ is in equilibrium:

$$\tfrac12\mu_{\mathrm{O_2}}+2\eta_e=\eta_\mathrm{O}.$$

The right side is uniform by Problem 1. Differences between $x$ and the air contact then obey

$$\tfrac12\,\Delta\mu_{\mathrm{O_2}}=-2\,\Delta\eta_e=2F\psi
\quad\Rightarrow\quad \Delta\mu_{\mathrm{O_2}}=4F\psi .$$

For an ideal gas $\Delta\mu_{\mathrm{O_2}}=RT\ln(P/P_0)$, so

$$P(x)=P_0\,e^{4F\psi(x)/RT},\qquad P(L)=P_0\,e^{4u}.$$

Inside the slab, $P(x)$ denotes the pressure of a gas that would be in equilibrium with the slice. A sealed Pt negative against air has $u<0$ and thus $P(L)<P_0$.

## Problem 3. The local electronic conductivity

Let $\sigma_n$ and $\sigma_p$ be the electron and hole conductivities at the air contact. Find the electronic conductivity where the electron voltage is $\psi$.

**Solution.** Write $\eta_\mathrm{O}=\mu_\mathrm{O}-2F\phi$, with $\phi$ the electrostatic potential. The uniform vacancy concentration makes $\mu_\mathrm{O}$ uniform, and $\eta_\mathrm{O}$ is uniform by Problem 1. Hence $\phi$ is uniform inside the slab.

For electrons $\eta_e=\mu_e-F\phi$, so the change in $\eta_e$ is a change in $\mu_e$:

$$\mu_e(x)-\mu_e(0)=-F\psi .$$

Dilute electrons of concentration $n$ have $\mu_e=\text{const}+RT\ln n$, which gives

$$n(x)=n(0)\,e^{-F\psi/RT}.$$

Electron–hole equilibrium keeps the product of the two concentrations constant, so the hole concentration varies as $e^{+F\psi/RT}$. With constant mobilities,

$$\sigma_e(\psi)=\sigma_n e^{-F\psi/RT}+\sigma_p e^{F\psi/RT}.$$

By Problem 2, $e^{F\psi/RT}=(P/P_0)^{1/4}$. The electron part therefore varies as $P^{-1/4}$ and the hole part as $P^{1/4}$.

## Problem 4. The polarisation curve

Find the steady current density $i(E)$.

**Solution.** Let $s_n$ and $s_p$ be the local conductivities of electrons and holes, so that $\sigma_e=s_n+s_p$. The electron flux along $+x$ is

$$J_e=-\frac{s_n}{F^2}\frac{d\eta_e}{dx}=\frac{s_n}{F}\frac{d\psi}{dx}.$$

Electrons are negative, so this flux is a current density $s_n\,d\psi/dx$ along $-x$.

Holes have $\eta_h=-\eta_e$. Their flux is $-(s_p/F)\,d\psi/dx$ along $+x$, which is a current density $s_p\,d\psi/dx$ along $-x$. The two add:

$$i=\sigma_e(\psi)\,\frac{d\psi}{dx}.$$

Charge conservation makes the total steady current uniform, and its ionic part is zero. So $i$ does not depend on $x$, even where electrons and holes recombine. Integrate over the slab:

$$iL=\int_0^E\left[\sigma_n e^{-F\psi/RT}+\sigma_p e^{F\psi/RT}\right]d\psi .$$

The result is the Hebb–Wagner curve:

$$\boxed{\,i=\frac{RT}{FL}\left[\sigma_n\left(1-e^{-u}\right)+\sigma_p\left(e^{u}-1\right)\right],\qquad u=\frac{FE}{RT}\,}$$

Both conductivities belong to the reversible contact, here the oxide in equilibrium with air.

## Problem 5. The slope

Show that the slope of the curve measures the electronic conductivity at the sealed contact. Find where the slope is smallest.

**Solution.** Differentiate at fixed $T$, $L$ and $P_0$. Since $du/dE=F/RT$,

$$L\frac{di}{dE}=\sigma_n e^{-u}+\sigma_p e^{u}=\sigma_e(E).$$

Because $\psi(L)=E$, this is the electronic conductivity at $x=L$. At $E=0$ it equals $\sigma_n+\sigma_p$, the value in equilibrium with air.

The product of the two terms is $\sigma_n\sigma_p$, whatever $u$ is. Two positive terms of fixed product have the smallest sum when they are equal:

$$u^*=\tfrac12\ln\frac{\sigma_n}{\sigma_p},\qquad
\left(L\frac{di}{dE}\right)_{\min}=2\sqrt{\sigma_n\sigma_p}.$$

The oxygen pressure at the sealed contact is then

$$P^*=P_0\,e^{4u^*}=P_0\left(\frac{\sigma_n}{\sigma_p}\right)^2 .$$

If $\sigma_n<\sigma_p$ in air, the minimum lies at negative $E$.

## Problem 6. Separating electrons from holes

The sealed Pt is held negative. Find $\sigma_n$ and $\sigma_p$ from two steady readings.

**Solution.** Write $E=-U$, $v=FU/RT$ and $j=-i$, with $U>0$. The curve becomes

$$j=\frac{RT}{FL}\left[\sigma_n\left(e^{v}-1\right)+\sigma_p\left(1-e^{-v}\right)\right].$$

Use $e^{v}-1=e^{v}(1-e^{-v})$ and divide by the common factor:

$$Y\equiv\frac{FL}{RT}\,\frac{j}{1-e^{-v}}=\sigma_n e^{v}+\sigma_p .$$

Plotted against $e^{v}$, $Y$ is a straight line with slope $\sigma_n$ and intercept $\sigma_p$. Two readings give

$$\sigma_n=\frac{Y_2-Y_1}{e^{v_2}-e^{v_1}},\qquad \sigma_p=Y_1-\sigma_n e^{v_1}.$$

## Problem 7. Air / YSZ / sealed Pt at 1173 K

A model YSZ cell has an assumed thickness of 1 mm. The oxygen pressure of the air is set to 21 kPa. The sealed Pt is negative against the air electrode, and two steady readings are assumed:

- $j_1=$ 1.01 × 10⁻⁶ A/cm² at $U_1=$ 0.6 V
- $j_2=$ 2.46 × 10⁻⁶ A/cm² at $U_2=$ 1.2 V

Find:

- (a) the electron and hole conductivities in air;
- (b) the current density at $U=$ 1.0 V;
- (c) the voltage of smallest slope;
- (d) the conductivity and the oxygen pressure at the sealed contact along the curve.

**Solution.** The thermal voltage is $RT/F=$ 0.1011 V.

**(a)** The reduced voltages are $v_1=$ 5.94 and $v_2=$ 11.9. Problem 6 gives

- $Y_1=$ 1.00 × 10⁻⁶ S/cm and $Y_2=$ 2.43 × 10⁻⁶ S/cm
- $\sigma_n=$ 1.00 × 10⁻¹¹ S/cm
- $\sigma_p=$ 9.98 × 10⁻⁷ S/cm

In air the model oxide is a hole conductor as far as its electronic part goes, since $\sigma_p>\sigma_n$.

**(b)** The two terms of the curve at $U=$ 1.0 V are

- $\sigma_n$ term: 2.01 × 10⁻⁷ A/cm²
- $\sigma_p$ term: 1.01 × 10⁻⁶ A/cm²

Their sum is $j=$ 1.21 × 10⁻⁶ A/cm². The current flows from the air contact to the sealed contact, because $i=-j$ is negative.

**(c)** Problem 5 gives $E^*=-$0.582 V. There $L\,di/dE=$ 6.33 × 10⁻⁹ S/cm, and the oxygen pressure at the sealed contact is 2.12 × 10⁻⁶ Pa.

**(d)** Use $\sigma_e(L)=\sigma_n e^{v}+\sigma_p e^{-v}$ and $P(L)=P_0e^{-4v}$:

| $E$ (V) | $j$ (A/cm²) | $\sigma_e(L)$ (S/cm) | $P(L)$ (Pa) |
|---|---|---|---|
| −0.2 | 8.69 × 10⁻⁷ | 1.38 × 10⁻⁷ | 7.67 |
| −0.6 | 1.01 × 10⁻⁶ | 6.43 × 10⁻⁹ | 1.02 × 10⁻⁶ |
| −1.0 | 1.21 × 10⁻⁶ | 1.99 × 10⁻⁷ | 1.37 × 10⁻¹³ |
| −1.2 | 2.46 × 10⁻⁶ | 1.44 × 10⁻⁶ | 5.00 × 10⁻¹⁷ |

The conductivity at the sealed contact is lower at −0.6 V than at −0.2 V or −1.0 V, so the curve is flattest between the outer two of these voltages.

At −0.2 V holes carry the larger part of $\sigma_e(L)$. From −0.6 V on, electrons do, while holes still prevail at the air contact. The slab then contains a plane where the two conductivities are equal, and by Problem 5 the local oxygen pressure there is $P^*$.

In the current, the $\sigma_p$ term is still the larger one at −1.0 V. At −1.2 V the $\sigma_n$ term has overtaken it.

These conductivities, currents and pressures belong to the model cell.